# Coupled growth of two silicides through metal exhaustion, with atom balance: a program that tests the result

```python
"""Growth of two diffusion-limited silicides, metal / M_aSi / M_bSi / Si.

Result under test: with metal as the only moving species and fluxes
J1 = K1/x1, J2 = K2/x2, the squared thicknesses x1^2, x2^2 can be integrated
from zero thickness through metal exhaustion, while the consumed metal m and
silicon p, integrated from the fluxes alone, check the atoms at every step.
S1, S2: Si atoms per nm^2 in the layers; V1, V2: layer volume per Si atom.
K1, K2: flux times thickness, 1/(nm s); a heating programme is the tuple
(start temperature K, ramp K/s, multiplier of K1).
"""
import math
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

KB = Boltzmann / elementary_charge            # eV/K
A, B = 2.0, 1.0                               # metal atoms per Si atom
V1, V2, V_METAL, V_SI = 0.032, 0.024, 0.011, 0.020   # nm^3
FILM = 30.0                                   # nm
METAL = FILM / V_METAL                        # atoms/nm^2
T_REF, K1_REF, K2_REF = 600.0, 2000.0, 200.0
E1, E2 = 1.4, 1.7                             # eV
RAMP = (500.0, 1.0, 1.0)
LIMIT = 1e-5                                  # allowed imbalance / METAL


def rates(t, heat):
    inverse = (1 / (heat[0] + heat[1] * t) - 1 / T_REF) / KB
    return (heat[2] * K1_REF * math.exp(-E1 * inverse),
            K2_REF * math.exp(-E2 * inverse))


def similarity(heat):
    """Thickness ratio and slopes of x1^2, x2^2, m^2, p^2 at zero time."""
    k1, k2 = rates(0.0, heat)
    qa, qb, qc = A / B * V2 * k2, V1 * k2 - V2 * k1, -V1 * k1
    r = (-qb + math.sqrt(qb * qb - 4 * qa * qc)) / (2 * qa)
    u2 = math.sqrt(2 * V2 * (A / B * k2 - k1 / r) / (A - B))
    u1 = r * u2
    return r, np.array([u1, u2, 2 * k1 / u1, 2 * k2 / (B * u2)])**2


def squared_rhs(t, z, heat, transfer=A - B):
    k1, k2 = rates(t, heat)
    x1, x2, m, p = [math.sqrt(value) for value in z]
    j1, j2 = k1 / x1, k2 / x2
    moved = (j1 - j2) / transfer
    return np.array([2 * x1 * V1 * moved, 2 * x2 * V2 * (j2 / B - moved),
                     2 * m * j1, 2 * p * j2 / B])


def rk4_step(f, t, z, h):
    k1 = f(t, z)
    k2 = f(t + h / 2, z + h / 2 * k1)
    k3 = f(t + h / 2, z + h / 2 * k2)
    k4 = f(t + h, z + h * k3)
    return z + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)


RADAU = np.array([[5 / 12, -1 / 12], [3 / 4, 1 / 4]])
NODES = np.array([1 / 3, 1.0])


def radau_step(f, t, z, h, start_slopes):
    """Two-stage Radau IIA; Newton unknowns are multipliers of a guess."""
    base = z / t if t > 0 else start_slopes
    guess = np.outer(t + NODES * h, base)

    def residual(v):
        stages = v.reshape(2, 4) * guess
        slopes = np.array([f(t + c * h, s) for c, s in zip(NODES, stages)])
        return ((stages - z - h * RADAU @ slopes) / guess).ravel()

    v = np.ones(8)
    for _ in range(30):
        r0 = residual(v)
        jac = np.empty((8, 8))
        for i in range(8):
            shifted = v.copy()
            shifted[i] += 1e-7
            jac[:, i] = (residual(shifted) - r0) / 1e-7
        change = np.linalg.solve(jac, -r0)
        v = v + change
        if np.max(np.abs(change)) < 1e-12:
            return v[4:] * guess[1]
    raise RuntimeError("Newton iteration did not converge")


def grow(heat, h, transfer=A - B, limit=LIMIT):
    """Rows t, x1, x2, m, p, relative imbalance, up to metal exhaustion."""
    slopes = similarity(heat)[1]
    t, z, rows, done = 0.0, np.zeros(4), [], False

    def f(time, state):
        return squared_rhs(time, state, heat, transfer)

    while not done:
        step = h
        new = radau_step(f, t, z, step, slopes)
        if new[2] >= METAL**2:
            done = True
            step = h * brentq(lambda s: radau_step(f, t, z, s * h, slopes)[2]
                              / METAL**2 - 1, 0.0, 1.0, xtol=1e-13)
            new = radau_step(f, t, z, step, slopes)
        t, z = t + step, new
        x1, x2, m, p = np.sqrt(z)
        error = max(abs(A * x1 / V1 + B * x2 / V2 - m),
                    abs(x1 / V1 + x2 / V2 - p)) / METAL
        assert error < limit, "atoms are not conserved"
        rows.append([t, x1, x2, m, p, error])
    return np.array(rows)


def convert(heat, last, h=0.1):
    """After exhaustion: rows t, x1, x2, p, imbalance, until x1 = 0."""
    t, w = last[0], np.array([last[2]**2, last[1] / V1, last[4]])
    rows, done = [], False

    def f(time, state):
        k2 = rates(time, heat)[1]
        j2 = k2 / math.sqrt(state[0])
        return np.array([2 * V2 * k2 * A / (B * (A - B)),
                         -j2 / (A - B), j2 / B])

    while not done:
        step = h
        new = rk4_step(f, t, w, step)
        if new[1] <= 0:
            done = True
            step = brentq(lambda s: rk4_step(f, t, w, s)[1], 0.0, h)
            new = rk4_step(f, t, w, step)
        t, w = t + step, new
        x2 = math.sqrt(w[0])
        error = max(abs(A * w[1] + B * x2 / V2 - METAL),
                    abs(w[1] + x2 / V2 - w[2])) / METAL
        assert error < LIMIT, "atoms are not conserved"
        rows.append([t, w[1] * V1, x2, w[2], error])
    return np.array(rows)


# Independent road: unsquared atom numbers, rates from global atom balances.
COMPOSITION = np.array([[A, B], [1.0, 1.0]])


def atom_rhs(t, s, heat, barrier, metal_left):
    k1, k2 = rates(t, heat)
    j1 = k1 / (V1 * s[0] + barrier) if metal_left else 0.0
    j2 = k2 / (V2 * s[1] + barrier)
    return np.linalg.solve(COMPOSITION, np.array([j1, j2 / B]))


def stop_at(function):
    function.terminal = True
    return function


OPTIONS = dict(method="DOP853", rtol=1e-10, atol=1e-12)


def reference(heat, s, t=0.0, barrier=0.0):
    first = solve_ivp(atom_rhs, (t, t + 2000), s, args=(heat, barrier, True),
                      events=stop_at(lambda t, s, *rest:
                                     METAL - A * s[0] - B * s[1]), **OPTIONS)
    assert first.status == 1
    second = solve_ivp(atom_rhs, (first.t[-1], first.t[-1] + 2000),
                       first.y[:, -1], args=(heat, barrier, False),
                       events=stop_at(lambda t, s, *rest: s[0]), **OPTIONS)
    assert second.status == 1
    return first.t[-1], first.y[:, -1] * [V1, V2], second.t[-1]


# Main run and comparison with the independent road.
H = 0.5
run = grow(RAMP, H)
tail = convert(RAMP, run[-1])
t_metal, t_end = run[-1, 0], tail[-1, 0]
ref_metal, ref_x, ref_end = reference(RAMP, [1e-4 / V1, 2e-5 / V2])
assert abs(t_metal - ref_metal) < 1e-4
assert np.allclose(run[-1, 1:3], ref_x, rtol=1e-5)
assert abs(t_end - ref_end) < 1e-3
assert abs(tail[-1, 2] - V2 * METAL / B) < 1e-3

# Convergence of exhaustion time and of the atom balance.
steps = [2.0, 1.0, 0.5]
trials = [grow(RAMP, h, limit=1.0) for h in steps]
time_errors = [abs(r[-1, 0] - ref_metal) for r in trials]
balances = [r[:, 5].max() for r in trials]
assert time_errors[0] / time_errors[1] > 5
assert balances[1] / balances[2] > 3

# Constant temperature: closed solution, and attraction to the ratio.
HOT = (600.0, 0.0, 1.0)
ratio_hot, slope_hot = similarity(HOT)
x2_hot = METAL / (A * ratio_hot / V1 + B / V2)
iso_metal = x2_hot**2 / slope_hot[1]
iso_end = iso_metal + (((V2 * METAL / B)**2 - x2_hot**2)
                       / (2 * V2 * K2_REF * A / (B * (A - B))))
iso_run = grow(HOT, H)
iso_tail = convert(HOT, iso_run[-1])
assert abs(iso_run[-1, 0] / iso_metal - 1) < 1e-9
assert abs(iso_tail[-1, 0] / iso_end - 1) < 1e-5
attracted = []
for seed1, seed2 in [(0.01, 0.01), (0.01, 0.0002)]:
    s = solve_ivp(atom_rhs, (0, 10), [seed1 / V1, seed2 / V2],
                  args=(HOT, 0.0, True), **OPTIONS).y[:, -1]
    attracted.append(s[0] * V1 / (s[1] * V2))
    assert abs(attracted[-1] / ratio_hot - 1) < 1e-5

# An explicit step in plain thickness, from a 0.001 nm seed.
COLD = (500.0, 0.0, 1.0)
ratio_cold, slope_cold = similarity(COLD)
seed = np.array([0.001 / V1, 0.001 / ratio_cold / V2])
plain = rk4_step(lambda t, s: atom_rhs(t, s, COLD, 0.0, True),
                 0.0, seed, H)[0] * V1
true_start = math.sqrt(0.001**2 + slope_cold[0] * H)
assert plain > 10 * true_start

# Fate of a small error in the thin layer over the second time step.
on_ray = slope_cold * H
off_ray = on_ray * np.array([1, 1 + 1e-6, 1, 1])


def cold_rhs(t, z):
    return squared_rhs(t, z, COLD)


def error_growth(stepper):
    good, bad = stepper(on_ray), stepper(off_ray)
    return abs(bad[1] / bad[0] / (good[1] / good[0]) - 1) / 1e-6


explicit_growth = error_growth(lambda z: rk4_step(cold_rhs, H, z, H))
implicit_growth = error_growth(
    lambda z: radau_step(cold_rhs, H, z, H, slope_cold))
assert explicit_growth > 10 and implicit_growth < 0.5

# What the atom balance can and cannot see.
fault = grow(RAMP, H, transfer=1.1 * (A - B), limit=10.0)
faster = grow((500.0, 1.0, 1.1), H)
assert fault[:, 5].max() > 1e-3
assert faster[:, 5].max() < LIMIT and abs(faster[-1, 0] - t_metal) > 0.1

# Neglected effects (late MSi, interface barriers, storage), temperature error.
late_metal = brentq(lambda t: 2 * V1 / A * quad(
    lambda u: rates(u, RAMP)[0], 0, t)[0] - (V1 * METAL / A)**2, 1, 300)
late_end = brentq(lambda t: 2 * V2 * A / (B * (A - B)) * quad(
    lambda u: rates(u, RAMP)[1], late_metal, t)[0]
    - (V2 * METAL / B)**2, late_metal, 400)
BARRIER = 1.0                                 # nm of extra diffusion length


def msi_can_grow(t, s):
    k1, k2 = rates(t, RAMP)
    return A * k2 / (B * BARRIER) - k1 / (V1 * s[0] + BARRIER)


alone = solve_ivp(lambda t, s: [rates(t, RAMP)[0] / (V1 * s[0] + BARRIER) / A],
                  (0, 300), [0.0], events=stop_at(msi_can_grow), **OPTIONS)
assert alone.status == 1 and A * alone.y[0, -1] < METAL
bar_metal, _, bar_end = reference(RAMP, [alone.y[0, -1], 0.0],
                                  alone.t[-1], BARRIER)
warm = grow((505.0, 1.0, 1.0), H)
warm_end = convert((505.0, 1.0, 1.0), warm[-1])[-1, 0]
RANGE = 0.01                                  # relative composition range
lam = brentq(lambda q: math.sqrt(math.pi) * q * math.exp(q * q) * math.erf(q)
             - RANGE, 1e-6, 1)
storage = 2 * lam**2 / RANGE - 1

print(f"Metal film {FILM:.0f} nm = {METAL:.1f} atoms/nm^2")
print(f"Metal atoms per Si: layer 1 {A:.0f}, layer 2 {B:.0f}")
print(f"Volumes per Si atom: M2Si {V1}, MSi {V2}, Si {V_SI} nm^3")
print(f"Volume per metal atom {V_METAL} nm^3")
print(f"Activation energies: M2Si {E1}, MSi {E2} eV")
print(f"Start {RAMP[0]:.0f} K, ramp {RAMP[1]:.0f} K/s, time step {H} s")
for temperature, programme in [(500, COLD), (600, HOT)]:
    k1, k2 = rates(0, programme)
    print(f"{temperature} K: K1 = {k1:.4g}, K2 = {k2:.4g} 1/(nm s), "
          f"x1/x2 = {similarity(programme)[0]:.4f}")
print(f"500 K slopes of x1^2, x2^2: {slope_cold[0]:.5f}, "
      f"{slope_cold[1]:.7f} nm^2/s")
print("Ramp history: time s, M2Si nm, MSi nm, metal left nm")
for k in [1, 40, 80, 120, 160]:
    row = run[k - 1]
    print(f"  {row[0]:6.1f} {row[1]:8.3f} {row[2]:8.4f} "
          f"{FILM - V_METAL * row[3]:8.3f}")
print(f"Metal exhausted: {t_metal:.3f} s, {500 + t_metal:.2f} K")
print(f"  M2Si {run[-1, 1]:.3f} nm, MSi {run[-1, 2]:.3f} nm")
middle = tail[len(tail) // 2]
print(f"Midway: {middle[0]:.1f} s, M2Si {middle[1]:.3f}, "
      f"MSi {middle[2]:.3f} nm")
print(f"M2Si gone: {t_end:.3f} s, {500 + t_end:.2f} K = "
      f"{500 + t_end - 273.15:.1f} C")
print(f"  MSi {tail[-1, 2]:.3f} nm, Si consumed {V_SI * tail[-1, 3]:.3f} nm")
print(f"Reference times: {ref_metal:.3f} s and {ref_end:.3f} s")
print(f"Worst relative imbalance: before exhaustion {run[:, 5].max():.1e}, "
      f"after {tail[:, 4].max():.1e}")
for h, te, be in zip(steps, time_errors, balances):
    print(f"Step {h} s: exhaustion-time error {te:.1e} s, imbalance {be:.1e}")
print(f"600 K hold: exhaustion formula {iso_metal:.4f} s, "
      f"run {iso_run[-1, 0]:.4f} s")
print(f"600 K hold: completion formula {iso_end:.3f} s, "
      f"run {iso_tail[-1, 0]:.3f} s")
print(f"600 K, wrong seeds 1 and 50 end at x1/x2 = "
      f"{attracted[0]:.4f}, {attracted[1]:.4f}")
print(f"Plain-thickness explicit first step: {plain:.2f} nm, "
      f"true {true_start:.3f} nm")
print(f"Magnitude of ratio error multiplied in one step: explicit {explicit_growth:.1f}, "
      f"implicit {implicit_growth:.3f}")
print(f"Stoichiometry fault of 10 %: imbalance {fault[:, 5].max():.1e}")
print(f"K1 raised 10 %: imbalance {faster[:, 5].max():.1e}, "
      f"exhaustion shift {faster[-1, 0] - t_metal:.2f} s")
print(f"MSi only after exhaustion, if rate constants stay unchanged: {late_metal:.2f} s, end {late_end:.2f} s")
print(f"Barriers of {BARRIER:.0f} nm per layer, if rate constants stay unchanged: MSi starts at {alone.t[-1]:.2f} s, "
      f"M2Si {alone.y[0, -1] * V1:.2f} nm")
print(f"  exhaustion {bar_metal:.2f} s, end {bar_end:.2f} s")
print(f"Temperature 5 K higher: exhaustion shift {warm[-1, 0] - t_metal:.2f} "
      f"s, end shift {warm_end - t_end:.2f} s")
print(f"Composition range {100 * RANGE:.0f} %, single layer at constant temperature: change of squared thickness "
      f"{100 * storage:.2f} %")
print("every check passed")
```

Running it gives:

```
Metal film 30 nm = 2727.3 atoms/nm^2
Metal atoms per Si: layer 1 2, layer 2 1
Volumes per Si atom: M2Si 0.032, MSi 0.024, Si 0.02 nm^3
Volume per metal atom 0.011 nm^3
Activation energies: M2Si 1.4, MSi 1.7 eV
Start 500 K, ramp 1 K/s, time step 0.5 s
500 K: K1 = 8.895, K2 = 0.2787 1/(nm s), x1/x2 = 16.5739
600 K: K1 = 2000, K2 = 200 1/(nm s), x1/x2 = 5.5373
500 K slopes of x1^2, x2^2: 0.27363, 0.0009961 nm^2/s
Ramp history: time s, M2Si nm, MSi nm, metal left nm
     0.5    0.373   0.0226   29.733
    20.0    3.290   0.2538   27.622
    40.0    6.766   0.6573   25.047
    60.0   12.227   1.4704   20.920
    80.0   20.837   3.0516   14.276
Metal exhausted: 105.572 s, 605.57 K
  M2Si 38.859 nm, MSi 7.166 nm
Midway: 127.6 s, M2Si 21.264, MSi 33.558 nm
M2Si gone: 149.329 s, 649.33 K = 376.2 C
  MSi 65.455 nm, Si consumed 54.545 nm
Reference times: 105.572 s and 149.329 s
Worst relative imbalance: before exhaustion 1.0e-08, after 1.0e-08
Step 2.0 s: exhaustion-time error 8.4e-05 s, imbalance 5.3e-07
Step 1.0 s: exhaustion-time error 1.1e-05 s, imbalance 7.2e-08
Step 0.5 s: exhaustion-time error 1.4e-06 s, imbalance 1.0e-08
600 K hold: exhaustion formula 26.5550 s, run 26.5550 s
600 K hold: completion formula 247.119 s, run 247.119 s
600 K, wrong seeds 1 and 50 end at x1/x2 = 5.5373, 5.5373
Plain-thickness explicit first step: 22.80 nm, true 0.370 nm
Magnitude of ratio error multiplied in one step: explicit 102.2, implicit 0.065
Stoichiometry fault of 10 %: imbalance 4.2e-02
K1 raised 10 %: imbalance 9.5e-09, exhaustion shift -1.80 s
MSi only after exhaustion, if rate constants stay unchanged: 107.66 s, end 149.79 s
Barriers of 1 nm per layer, if rate constants stay unchanged: MSi starts at 46.97 s, M2Si 7.78 nm
  exhaustion 107.04 s, end 150.03 s
Temperature 5 K higher: exhaustion shift -4.98 s, end shift -5.00 s
Composition range 1 %, single layer at constant temperature: change of squared thickness -0.33 %
every check passed
```
